**Water levitation and the stable zone of a solenoid**

A body of susceptibility χ and density ρ floats in vacuum where B dB/dz = μ0ρg/χ; for water the program finds a magnitude of 1369 T²/m from a rough measured χ and 1266 T²/m from a Hartree–Fock magnetizability ξ. For a long solenoid of radius a, a diamagnet is stable on the axis between a/√15 below and a/√24 above the end of the winding. The program asserts that these edges and the near-axis stiffness formulas agree, within stated tolerances, with a direct Biot–Savart integration. It also asserts that no sampled axial point is stable for a paramagnet, and that the Laplacian of B² is positive at three off-axis points. The Lorentz force on a small current ring is tested against the weight of the water. Helium tests the finite-field method, including a displaced gauge origin. For a = 3 cm and a length of 30 cm, the output shows a stable zone 1.39 cm wide and a window of 12.07 to 14.84 T for Bs, which is μ0 times the sheet current per length.

## Verification by program

```python
"""Magnetic levitation of water and stability on a solenoid axis.

Result under test: a body of volume susceptibility chi and density rho floats
where B dB/dz = mu0 rho g / chi (about 1400 T^2/m in size for water), and a
diamagnet is stable on the axis of a long solenoid of radius a for
-a/sqrt(15) < z - z_end < a/sqrt(24), around the inflection point of B(z),
while a paramagnet is stable nowhere.

Symbols: xi = molecular magnetizability, E(B) = E0 - xi B^2/2;
Bs = mu0 * (sheet current per length); b = B/Bs; lengths in the solenoid
part are in units of a, with z = 0 at the upper end of the winding.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq
from pyscf import gto, scf

mu0, g = const.mu_0, const.g

# ---------- molecular magnetizability from Hartree-Fock in a finite field


def run_rhf(atoms, basis):
    mol = gto.M(atom=atoms, basis=basis, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    return mf


def energy_in_field(mf, axis, strength, origin):
    """Self-consistent energy with the field along one Cartesian axis."""
    mol = mf.mol
    n = mol.nao
    with mol.with_common_orig(origin):
        r_cross_nabla = mol.intor('int1e_cg_irxp', comp=3)
        rr = mol.intor('int1e_rr').reshape(3, 3, n, n)
    r_perp2 = rr[0, 0] + rr[1, 1] + rr[2, 2] - rr[axis, axis]
    h = (mf.get_hcore() - 0.5j * strength * r_cross_nabla[axis]
         + strength**2 / 8 * r_perp2)
    overlap = mf.get_ovlp()
    n_occ = mol.nelectron // 2
    dm = np.array(mf.make_rdm1(), dtype=complex)
    for _ in range(100):
        real = np.ascontiguousarray(dm.real)
        imag = np.ascontiguousarray(dm.imag)
        vj, vk_real = mf.get_jk(mol, real, hermi=1)
        vk_imag = mf.get_jk(mol, imag, hermi=0)[1]
        fock = h + vj - 0.5 * (vk_real + 1j * vk_imag)
        energy = 0.5 * np.einsum('ij,ji->', h + fock, dm).real
        orbitals = eigh(fock, overlap)[1][:, :n_occ]
        new_dm = 2 * orbitals @ orbitals.conj().T
        change = np.linalg.norm(new_dm - dm)
        dm = new_dm
        if change < 1e-6:
            return energy + mol.energy_nuc()
    raise RuntimeError("field calculation did not converge")


def magnetizability(mf, axis, origin, strength=0.01):
    shift = energy_in_field(mf, axis, strength, origin) - mf.e_tot
    return -2 * shift / strength**2


def mean_r2(mf, origin):
    with mf.mol.with_common_orig(origin):
        r2 = mf.mol.intor('int1e_r2')
    return np.einsum('ij,ji->', r2, mf.make_rdm1())


helium = run_rhf('He 0 0 0', 'aug-cc-pvtz')
xi_he = magnetizability(helium, 2, (0, 0, 0))
xi_he_langevin = -mean_r2(helium, (0, 0, 0)) / 6
assert abs(xi_he / xi_he_langevin - 1) < 2e-3
# A displaced gauge origin must not matter, up to basis incompleteness;
# without the angular-momentum term the change would be about 30 percent.
xi_he_moved = magnetizability(helium, 2, (0.5, 0, 0))
assert abs(xi_he_moved / xi_he - 1) < 0.05

bond, angle = 0.958, 104.5
half = np.radians(angle / 2)
water_atoms = [['O', (0, 0, 0)],
               ['H', (bond * np.sin(half), 0, bond * np.cos(half))],
               ['H', (-bond * np.sin(half), 0, bond * np.cos(half))]]
xi_by_basis = {}
for basis in ('aug-cc-pvdz', 'aug-cc-pvtz'):
    water = run_rhf(water_atoms, basis)
    centroid = np.einsum('xij,ji->x', water.mol.intor('int1e_r'),
                         water.make_rdm1()) / water.mol.nelectron
    xi_by_basis[basis] = np.mean(
        [magnetizability(water, k, centroid) for k in range(3)])
xi_small, xi_water = xi_by_basis['aug-cc-pvdz'], xi_by_basis['aug-cc-pvtz']
xi_dia = -mean_r2(water, centroid) / 6
xi_para = xi_water - xi_dia
assert abs(xi_small / xi_water - 1) < 0.05
assert 0 < xi_para < 0.3 * abs(xi_dia)

# ---------- gradient product needed for water
rho = 1000.0
chi = -9.0e-6        # rough measured size for liquid water
chi_air = 4e-7       # rough measured size for air
rho_air = 1.2        # rough density of air, kg/m^3
molar_mass = water.mol.atom_mass_list(isotope_avg=True).sum() * 1e-3
number_density = rho * const.N_A / molar_mass
xi_unit = const.physical_constants['atomic unit of magnetizability'][0]
chi_hf = mu0 * number_density * xi_water * xi_unit
need = mu0 * rho * g / abs(chi)
need_hf = mu0 * rho * g / abs(chi_hf)
need_air = mu0 * (rho - rho_air) * g / abs(chi - chi_air)
assert abs(need / 1400 - 1) < 0.05
assert abs(need_hf / need - 1) < 0.15

# ---------- solenoid field by direct Biot-Savart quadrature
radius, length = 0.03, 0.30
lam = length / radius
nodes, weights = np.polynomial.legendre.leggauss(200)
source_z = (nodes[:, None] - 1) * lam / 2
source_w = weights[:, None] * lam / 2
phi = 2 * np.pi * np.arange(64)[None, :] / 64


def field(x, y, z):
    dx, dy, dz = x - np.cos(phi), y - np.sin(phi), z - source_z
    w = source_w * (2 * np.pi / 64) / (dx**2 + dy**2 + dz**2)**1.5
    w = w / (4 * np.pi)
    return np.array([np.sum(w * np.cos(phi) * dz),
                     np.sum(w * np.sin(phi) * dz),
                     np.sum(w * (-np.sin(phi) * dy - np.cos(phi) * dx))])


def half_b2(x, y, z):
    return 0.5 * np.sum(field(x, y, z)**2)


step = 0.01


def kz_numeric(z):
    return (half_b2(0, 0, z + step) - 2 * half_b2(0, 0, z)
            + half_b2(0, 0, z - step)) / step**2


def kr_numeric(z):
    return 2 * (half_b2(step, 0, z) - half_b2(0, 0, z)) / step**2


def axis_profile(z):
    """b, b' and b'' on the axis of the finite solenoid."""
    u, v = z + lam, z
    b0 = 0.5 * (u / np.sqrt(1 + u*u) - v / np.sqrt(1 + v*v))
    b1 = 0.5 * ((1 + u*u)**-1.5 - (1 + v*v)**-1.5)
    b2 = -1.5 * (u * (1 + u*u)**-2.5 - v * (1 + v*v)**-2.5)
    return b0, b1, b2


for z in (-1.0, -0.3, 0.0, 0.15, 0.7):
    b0, b1, b2 = axis_profile(z)
    assert abs(field(0, 0, z)[2] - b0) < 1e-9
    assert abs(kz_numeric(z) - (b1**2 + b0 * b2)) < 1e-3
    assert abs(kr_numeric(z) - (b1**2 / 4 - b0 * b2 / 2)) < 1e-3

# The Laplacian of B^2 off the axis is 2 * (sum of squared gradients) > 0.
for point in ((0.3, 0.1, -0.5), (0.2, -0.4, 0.2), (0.5, 0.0, 0.8)):
    p = np.array(point)
    laplacian, squares = 0.0, 0.0
    for e in np.eye(3) * step:
        up, mid, down = field(*(p + e)), field(*p), field(*(p - e))
        laplacian += (up @ up - 2 * mid @ mid + down @ down) / step**2
        squares += np.sum(((up - down) / (2 * step))**2)
    assert laplacian > 0 and abs(laplacian / (2 * squares) - 1) < 5e-3

# ---------- stable zone
z_low = brentq(kz_numeric, -0.6, 0.0)
z_high = brentq(kr_numeric, 0.0, 0.6)
z_inf = brentq(lambda z: axis_profile(z)[2], -0.5, 0.5)
low_formula, high_formula = -1 / np.sqrt(15), 1 / np.sqrt(24)
# The far end of the winding shifts the edges at the order (a/length)^2.
assert abs(z_low - low_formula) < 5e-3
assert abs(z_high - high_formula) < 5e-3
assert z_low < z_inf < z_high

for z in np.linspace(-lam / 2, 3, 161):
    kz, kr = kz_numeric(z), kr_numeric(z)
    assert (kz > 0 and kr > 0) == (z_low < z < z_high)
    assert not (-kz > 0 and -kr > 0)      # paramagnet: opposite stiffness


# ---------- window of field strength and behaviour outside it
def product(z):
    b0, b1, _ = axis_profile(z)
    return abs(b0 * b1)


p_low, p_inf, p_high = product(z_low), product(z_inf), product(z_high)
assert abs(p_low / (5 / 16 * (15 / 16)**1.5) - 1) < 0.01
assert abs(p_inf / 0.25 - 1) < 0.01
assert abs(p_high / (0.2 * (24 / 25)**1.5) - 1) < 0.01
bs_min, bs_inf, bs_max = [np.sqrt(need * radius / p)
                          for p in (p_low, p_inf, p_high)]
grid = np.linspace(-lam / 2, 5, 4001)
largest = max(product(z) for z in grid)
assert (0.97 * bs_min)**2 / radius * largest < need
too_strong = 1.03 * bs_max
z_out = brentq(lambda z: too_strong**2 / radius * product(z) - need, 0, 5)
assert kz_numeric(z_out) > 0 and kr_numeric(z_out) < 0

# Lorentz force on a small ring carrying the induced moment balances weight.
b_inf, slope_inf, _ = axis_profile(z_inf)
field_inf = bs_inf * b_inf
gradient_inf = bs_inf * slope_inf / radius
ring = 0.02
radial_field = bs_inf * field(ring, 0, z_inf)[0]
force_density = chi * field_inf / mu0 * (-2 * radial_field / (ring * radius))
assert abs(force_density / (rho * g) - 1) < 2e-3

# ---------- oscillation frequencies at the inflection point
scale = abs(chi) / mu0 * (bs_inf / radius)**2 / rho
freq_z = np.sqrt(scale * kz_numeric(z_inf)) / (2 * np.pi)
freq_r = np.sqrt(scale * kr_numeric(z_inf)) / (2 * np.pi)
freq_z_formula = np.sqrt(g / radius) / (2 * np.pi)
assert abs(freq_z / freq_z_formula - 1) < 0.01
assert abs(freq_r / (freq_z_formula / 2) - 1) < 0.01

cm = 100 * radius
print("WATER MOLECULE, restricted Hartree-Fock, finite field")
print(f"O-H length {bond:.3f} angstrom, angle {angle:.1f} degrees")
print(f"xi, aug-cc-pVDZ: {xi_small:.3f} a.u.")
print(f"xi, aug-cc-pVTZ: {xi_water:.3f} a.u.")
print(f"  Langevin part: {xi_dia:.3f} a.u.")
print(f"  angular-momentum part: {xi_para:+.3f} a.u.")
print(f"xi, aug-cc-pVTZ: {xi_water * xi_unit:.3e} J/T^2")
print(f"molecules per volume: {number_density:.3e} m^-3")
print(f"chi from Hartree-Fock: {chi_hf:.2e}")
print(f"helium xi: finite field {xi_he:.4f}, Langevin "
      f"{xi_he_langevin:.4f} a.u.")
print(f"helium xi, origin moved 0.5 bohr: {xi_he_moved:.4f} a.u.")
print("LEVITATION CONDITION")
print(f"density {rho:.0f} kg/m^3, g {g:.3f} m/s^2, mu0 {mu0:.4e} T m/A")
print(f"rough measured chi of water: {chi:.1e}")
print(f"weight per volume: {rho * g:.1f} N/m^3")
print(f"|B dB/dz| from rough measured chi: {need:.0f} T^2/m")
print(f"|B dB/dz| from Hartree-Fock chi: {need_hf:.0f} T^2/m")
print(f"rough air values: chi {chi_air:.0e}, density {rho_air:.1f} kg/m^3")
print(f"|B dB/dz| in air: {need_air:.0f} T^2/m")
print("SOLENOID, z measured from upper end of winding")
print(f"radius {cm:.1f} cm, length {100 * length:.1f} cm")
print(f"lower edge z/a: computed {z_low:.4f}, long {low_formula:.4f}")
print(f"upper edge z/a: computed {z_high:.4f}, long {high_formula:.4f}")
print(f"inflection z/a: {z_inf:.5f}")
print(f"stable zone: {z_low * cm:.3f} to {z_high * cm:.3f} cm")
print(f"width of zone: {(z_high - z_low) * cm:.3f} cm")
print(f"|B B'| a/Bs^2 at lower edge, inflection, upper edge: "
      f"{p_low:.4f}, {p_inf:.4f}, {p_high:.4f}")
print(f"Bs for levitation at lower edge: {bs_min:.2f} T")
print(f"Bs for levitation at inflection: {bs_inf:.2f} T")
print(f"Bs for levitation at upper edge: {bs_max:.2f} T")
print(f"ratio of largest to smallest Bs: {bs_max / bs_min:.3f}")
print(f"local field at inflection: {field_inf:.2f} T")
print(f"local gradient at inflection: {gradient_inf:.1f} T/m")
print(f"ring force per volume: {force_density:.1f} N/m^3")
print(f"Bs 3 percent above window: {too_strong:.2f} T, "
      f"equilibrium z/a {z_out:.3f}")
print(f"vertical frequency: {freq_z:.3f} Hz, "
      f"sqrt(g/a)/(2 pi): {freq_z_formula:.3f} Hz")
print(f"sideways frequency: {freq_r:.3f} Hz")
print("verified")
```

Running it gives:

```
WATER MOLECULE, restricted Hartree-Fock, finite field
O-H length 0.958 angstrom, angle 104.5 degrees
xi, aug-cc-pVDZ: -2.958 a.u.
xi, aug-cc-pVTZ: -2.938 a.u.
  Langevin part: -3.237 a.u.
  angular-momentum part: +0.299 a.u.
xi, aug-cc-pVTZ: -2.318e-28 J/T^2
molecules per volume: 3.343e+28 m^-3
chi from Hartree-Fock: -9.74e-06
helium xi: finite field -0.3957, Langevin -0.3957 a.u.
helium xi, origin moved 0.5 bohr: -0.3965 a.u.
LEVITATION CONDITION
density 1000 kg/m^3, g 9.807 m/s^2, mu0 1.2566e-06 T m/A
rough measured chi of water: -9.0e-06
weight per volume: 9806.6 N/m^3
|B dB/dz| from rough measured chi: 1369 T^2/m
|B dB/dz| from Hartree-Fock chi: 1266 T^2/m
rough air values: chi 4e-07, density 1.2 kg/m^3
|B dB/dz| in air: 1309 T^2/m
SOLENOID, z measured from upper end of winding
radius 3.0 cm, length 30.0 cm
lower edge z/a: computed -0.2585, long -0.2582
upper edge z/a: computed 0.2053, long 0.2041
inflection z/a: 0.00010
stable zone: -0.775 to 0.616 cm
width of zone: 1.391 cm
|B B'| a/Bs^2 at lower edge, inflection, upper edge: 0.2821, 0.2485, 0.1864
Bs for levitation at lower edge: 12.07 T
Bs for levitation at inflection: 12.86 T
Bs for levitation at upper edge: 14.84 T
ratio of largest to smallest Bs: 1.230
local field at inflection: 6.40 T
local gradient at inflection: -214.1 T/m
ring force per volume: 9808.1 N/m^3
Bs 3 percent above window: 15.29 T, equilibrium z/a 0.238
vertical frequency: 2.883 Hz, sqrt(g/a)/(2 pi): 2.878 Hz
sideways frequency: 1.442 Hz
verified
```
